# Negative charge-transfer energy in a square metal–ligand cluster: a numerical check

```python
# Negative charge transfer in a square ML4 cluster (D4h), formal d8 = two holes. Energies in eV.
# Tested: (i) d8, d9L, d10L2 parts share one term symbol; (ii) w_even(Eav_even-E)=w_odd(Eav_odd-E),
# so in the three-state model d9L weight > 1/2 for -U<=DS<=0; (iii) sigma* (b1g) becomes ligand dominated, d-like order inverts.
# Symbols: A,B,C Racah; epsL ligand b1g hole energy (d hole = 0); Delta=epsL-(A-8B); U=A+4B+3C;
# DS=epsL-U; T=sqrt3*pds; Tpp=pps-ppp; E1 one-hole ground energy; delta a2g hole lowering.
import numpy as np
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_legendre
from scipy.constants import physical_constants
Ha = physical_constants['Hartree energy in eV'][0]
A, B, C, pds, pdp, pps, ppp = 6.0, 0.15, 0.6, 1.5, -0.7, 0.6, -0.15
Tpp, U, T, E3F = pps-ppp, A+4*B+3*C, np.sqrt(3)*pds, A-8*B
I3, N = np.eye(3), 17
def offd(a, b):
    M = np.zeros((3, 3)); M[a, b] = M[b, a] = 2**-.5; return M
# d orbitals xy, yz, xz, x2-y2, z2 as traceless quadratic forms
Q = [offd(0,1), offd(1,2), offd(0,2), np.diag([1.,-1,0])/2**.5, np.diag([-1.,-1,2])/6**.5]
pos = np.array([[1.,0,0],[0,1,0],[-1,0,0],[0,-1,0]])
sl = lambda s: slice(5+3*s, 8+3*s)
def Vpd(scale=(1,1,1,1)):
    V = np.zeros((N, N))
    for i in range(5):
        for s, n in enumerate(pos):
            q = Q[i]@n
            V[i, sl(s)] = scale[s]*(pds*1.5**.5*(n@q)*n + pdp*2**.5*(q-(n@q)*n))
    return V+V.T
Hpp = np.zeros((N, N)); a2g = np.zeros(N)
for s in range(4):
    s2 = (s+1) % 4; n = (pos[s2]-pos[s])/2**.5
    blk = pps*np.outer(n, n)+ppp*(I3-np.outer(n, n))
    Hpp[sl(s), sl(s2)] = blk; Hpp[sl(s2), sl(s)] = blk.T
    a2g[sl(s)] = np.cross([0,0,1.], pos[s])/2
isL = (np.arange(N) >= 5).astype(int); V0 = Vpd()
for i, Tg, sh in [(3,T,Tpp),(4,pds,-Tpp),(0,2*abs(pdp),-Tpp),(2,2**.5*abs(pdp),0.)]:
    assert abs(np.linalg.norm(V0[i])-Tg) < 1e-12 and np.allclose(Hpp@V0[i], sh*V0[i])
assert np.allclose(Hpp@a2g, Tpp*a2g) and np.allclose(V0@a2g, 0)
assert abs(np.linalg.eigvalsh(Hpp)[-1]-Tpp) < 1e-12
# Coulomb tensor by exact angular quadrature of the multipole expansion
x, wx = np.polynomial.legendre.leggauss(6); ph = np.arange(12)*np.pi/6
pts = np.array([[np.sqrt(1-c*c)*np.cos(p), np.sqrt(1-c*c)*np.sin(p), c] for c in x for p in ph])
wq = np.repeat(wx, 12)*np.pi/6
dv = np.array([np.sqrt(15/(8*np.pi))*np.einsum('pa,ab,pb->p', pts, q, pts) for q in Q])
rho = np.einsum('ip,kp,p->ikp', dv, dv, wq)
Fk = {0: A+49*C/35, 2: 49*(B+C/7), 4: 441*C/35}
ker = sum(F*eval_legendre(k, np.clip(pts@pts.T, -1, 1)) for k, F in Fk.items())
Ud = np.einsum('ikp,pq,jlq->ijkl', rho, ker, rho)
terms = [E3F]*7+[A-3*B+2*C]*5+[A+7*B]*3+[A+4*B+2*C]*9+[A+14*B+7*C]
assert np.allclose(np.linalg.eigvalsh(Ud.reshape(25, 25)), sorted(terms), atol=1e-9)
assert abs(Ud[3,3,3,3]-U) < 1e-9
W = np.zeros((N,)*4); W[:5,:5,:5,:5] = Ud; W = W.reshape(N*N, N*N)
def h1(D, V=V0, delta=0.):
    return (D+E3F+Tpp)*np.diag(isL)-Hpp-V-delta*np.outer(a2g, a2g)
def H2(D, V=V0, delta=0.):
    h = h1(D, V, delta); return np.kron(h, np.eye(N))+np.kron(np.eye(N), h)+W
def rep(R):
    M = np.zeros((N, N))
    M[:5,:5] = [[np.trace(a@R@b@R.T) for b in Q] for a in Q]
    for s in range(4): M[sl(int(np.argmax(pos@(R@pos[s])))), sl(s)] = R
    return np.kron(M, M)
C4 = rep(np.array([[0.,-1,0],[1,0,0],[0,0,1]])); C2 = C4@C4
SV, SH = rep(np.diag([1.,-1,1])), rep(np.diag([1.,1,-1])); I2 = np.eye(N*N)
SW = I2.reshape(N,N,N*N).transpose(1,0,2).reshape(N*N, N*N)  # +1 singlet, -1 triplet
irr = {'A1g':(1,1,1),'A2g':(1,-1,1),'B1g':(-1,1,1),'B2g':(-1,-1,1),'A2u':(1,1,-1),
       'A1u':(1,-1,-1),'B2u':(-1,1,-1),'B1u':(-1,-1,-1),'Eu':(0,1,1),'Eg':(0,1,-1)}
sec = {}
for nm, (c4, sv, sh) in irr.items():
    P = (I2+C2)@(I2+c4*C4)/4 if c4 else (I2-C2)/2
    P = P@(I2+sv*SV)@(I2+sh*SH)/4
    for m, sw in (('1', 1), ('3', -1)):
        Ps = P@(I2+sw*SW)/2; e, v = np.linalg.eigh((Ps+Ps.T)/2); sec[m+nm] = v[:, e > .5]
def solve(H, k):
    e, v = np.linalg.eigh(sec[k].T@H@sec[k]); return e, sec[k]@v[:, 0]
def ground(H):
    low = {k: solve(H, k)[0][0] for k in sec}; k = min(low, key=low.get)
    assert abs(low[k]-np.linalg.eigvalsh(H)[0]) < 1e-9; return k
nL = (isL[:, None]+isL[None, :]).ravel()
wts = lambda p: [np.sum(p[nL == k]**2) for k in range(3)]
def orbs(Cm, phi, L):  # ligand fractions: leading natural orbital, Dyson orbital
    no = np.linalg.eigh(Cm@Cm.T)[1][:, -1]; g = phi@Cm
    return no**2@L, g**2@L/(g@g)
def full_orbs(D):
    return orbs(solve(H2(D), '1A1g')[1].reshape(N, N), np.linalg.eigh(h1(D))[1][:, 0], isL)
def dimer(DS, u, t):
    h = np.array([[0, -t], [-t, DS+u]]); H = np.kron(h, np.eye(2))+np.kron(np.eye(2), h); H[0,0] += u
    e, v = np.linalg.eigh(H); e1, v1 = np.linalg.eigh(h)
    return e[0], abs(v[:, 0]).reshape(2, 2), e1[0], abs(v1[:, 0]), H
L2 = np.array([0., 1.])
def rhf(DS, u, t):
    H = dimer(DS, u, t)[4]; o = lambda f: np.kron([np.cos(f), np.sin(f)], [np.cos(f), np.sin(f)])
    r = minimize_scalar(lambda f: o(f)@H@o(f), bounds=(0, np.pi/2), method='bounded', options={'xatol':1e-12})
    return np.sin(r.x)**2
rng = np.random.default_rng(1)
for _ in range(400):
    u, t = rng.uniform(.5, 10), rng.uniform(.05, 20); DS = -u*rng.uniform(0, 1)
    E, Cm, E1, phi, _H = dimer(DS, u, t); eL = DS+u
    assert 2*Cm[0,1]**2 > .5
    H3 = np.diag([u, eL, 2*eL])-2**.5*t*(np.eye(3, k=1)+np.eye(3, k=-1))
    assert abs(np.linalg.eigvalsh(H3)[0]-E) < 1e-9
    al, ga, tt = 2*t/(u-E), 2*t/(2*eL-E), t/(eL-E1)
    assert abs(orbs(Cm, phi, L2)[1]-(1+ga*tt)**2/((1+ga*tt)**2+(al+tt)**2)) < 1e-8
    assert 2*dimer(rng.uniform(-9, 9), 0., t)[1][0,1]**2 <= .5+1e-12
assert dimer(-U-8, U, T)[1][1,1]**2 > .5
def d_orbs(DS, u, t):
    r = dimer(DS, u, t); return orbs(r[1], r[3], L2)
thNO = brentq(lambda z: d_orbs(z, U, T)[0]-.5, -U, 0); thHF = brentq(lambda z: rhf(z, U, T)-.5, -U, 0, xtol=1e-8)
thDy = brentq(lambda z: d_orbs(z, U, T)[1]-.5, -U, 0)
assert abs(thNO+U/2) < 1e-8 and abs(thHF+U/2) < 1e-5  # minimizer locates angle to ~1e-8
assert abs(brentq(lambda z: d_orbs(z, 1000., 1.)[1]-.5, -5, 0)+1) < 1e-2  # correction O(T/U)
assert abs(brentq(lambda z: d_orbs(z, 0., 1.)[1]-.5, -3, 2)) < 1e-8
D0 = -2.0; eL = D0+E3F; ts = .05
assert abs((eL-dimer(eL-U, U, ts)[0])/(2*ts**2*(1/(U-eL)+1/eL))-1) < 1e-2
print(f"A,B,C = {A},{B},{C} eV; pds,pdp,pps,ppp = {pds},{pdp},{pps},{ppp} eV")
print(f"T(b1g,a1g,b2g,eg) = {T:.4f},{pds:.4f},{2*abs(pdp):.4f},{2**.5*abs(pdp):.4f} eV; Tpp = {Tpp:.2f} eV")
print(f"A-8B = {E3F:.2f} eV; A-3B+2C = {A-3*B+2*C:.2f} eV; U = {U:.2f} eV")
order = []
for ep in (-4., 4.):
    e, v = np.linalg.eigh(ep*np.diag(isL)+Hpp+V0)
    lev = np.array([e[np.argmax(v[i]**2)] for i in (3, 4, 0, 2)]); order.append(list(np.argsort(lev)))
    anti = np.argmax((v[3]**2 > 1e-6)*(e+100)); fL = v[:, anti]**2@isL; e1L = -ep-Tpp
    assert abs(fL-.5*(1-e1L/np.sqrt(e1L**2+4*T*T))) < 1e-10
    print(f"ep-ed={ep:+.0f} eV: d-like b1g,a1g,b2g,eg = "+",".join(f"{y:.3f}" for y in lev)+" eV")
    print(f"   epsL = {e1L:.2f} eV, sigma* at {e[anti]:.3f} eV, ligand weight {fL:.3f}")
assert order[0] == [3,2,1,0] and order[1] == [0,1,2,3]
Dc = brentq(lambda D: solve(H2(D),'1A1g')[0][0]-solve(H2(D),'3B1g')[0][0], -1, 8)
print("Delta/eV ground E(1A1g) E(3B1g)/eV | 1A1g: w(d8) w(d9L) w(d10L2) NO_L Dyson_L")
for D in np.arange(8., -8.1, -1.):
    H = H2(D); H0 = H2(D, 0*V0); g = ground(H); e = D+E3F
    assert g == ('3B1g' if D > Dc else '1A1g')
    for op in (C4, SV, SH, SW): assert np.allclose(op@H, H@op, atol=1e-9)
    ev, vv = np.linalg.eigh(H); p = vv[:, 0]; sg = 1 if g == '1A1g' else -1
    for k in range(3):
        pk = p*(nL == k); assert pk@pk > 1e-4
        for op, ch in ((C4, sg), (SW, sg), (SV, 1), (SH, 1)): assert np.allclose(op@pk, ch*pk, atol=1e-8)
    po = p*(nL == 1); pe = p-po
    assert abs(po@H0@po-ev[0]*po@po-(pe@H0@pe-ev[0]*pe@pe)) < 1e-9
    es, ps = solve(H, '1A1g'); et = solve(H, '3B1g')[0]
    assert es[1]-es[0] > .1 and es[0] < dimer(e-U, U, T)[0]
    assert min(abs(solve(H, '3A1g')[0]-e)) < 1e-9
    hb, ha = np.array([[0,-T],[-T,e]]), np.array([[0,-pds],[-pds,e+2*Tpp]])
    H4 = np.kron(hb, np.eye(2))+np.kron(np.eye(2), ha); H4[0,0] += E3F; e4, v4 = np.linalg.eigh(H4)
    assert min(abs(et-e4[0])) < 1e-9
    if D <= -2*Tpp and e >= 0: assert v4[1,0]**2+v4[2,0]**2 > .5
    assert np.linalg.eigvalsh(h1(D))[0]+e-es[0] > np.sqrt(e*e/4+2*T*T)-np.sqrt(e*e/4+T*T)
    if D % 2 == 0:
        print(f"{D:+.0f} {g} {es[0]:.3f} {et[0]:.3f} | "+" ".join(f"{y:.3f}" for y in (*wts(ps), *full_orbs(D))))
pb = np.linalg.eigh(H2(D0, Vpd((1.2,1,1,1))))[1][:, 0]; assert pb@C4@pb < .999
H = H2(D0); es, ps = solve(H, '1A1g'); ES = es[0]; w = wts(ps); no, dy = full_orbs(D0)
E, Cm, E1, phi, _H = dimer(eL-U, U, T); dc = E1+eL-ES
assert ground(H2(D0, delta=dc-.05)) == '1A1g' and ground(H2(D0, delta=dc+.05))[1:] == 'B2g'
assert w[1] > .5 and no > .5 and dy > .5
def Ueff(D):
    M = solve(H2(D), '1A1g')[1].reshape(N, N); return np.sum(Ud[3,3]*M[:5,:5])/M[3,3]
DNO = brentq(lambda D: full_orbs(D)[0]-.5, -4, 1); DDy = brentq(lambda D: full_orbs(D)[1]-.5, -4, 6)
assert abs(Ueff(DNO)-2*(DNO+E3F)) < 1e-7 and Ueff(DNO) < U and DNO < U/2-E3F
H0 = H2(D0, 0*V0); po = ps*(nL == 1); pe = ps-po
print(f"Example: Delta = {D0} eV, epsL = {eL:.2f} eV, DS = {eL-U:.2f} eV, 2epsL = {2*eL:.2f} eV")
print(f"3-state: E = {E:.4f} eV; a,b,c = {Cm[0,0]:.4f},{2**.5*Cm[0,1]:.4f},{Cm[1,1]:.4f}")
print(f"3-state weights = {Cm[0,0]**2:.3f},{2*Cm[0,1]**2:.3f},{Cm[1,1]**2:.3f}")
print(f"E1 = {E1:.4f} eV; alpha,gamma,t = {2*T/(U-E):.4f},{2*T/(2*eL-E):.4f},{T/(eL-E1):.4f}")
print("3-state ligand fraction NO,Dyson,RHF = %.3f,%.3f,%.3f" % (*d_orbs(eL-U, U, T), rhf(eL-U, U, T)))
print(f"full: ground {ground(H)}, E = {ES:.4f} eV; weights = {w[0]:.3f},{w[1]:.3f},{w[2]:.3f}")
print(f"full: Eav_odd = {po@H0@po/(po@po):.4f} eV, Eav_even = {pe@H0@pe/(pe@pe):.4f} eV")
print(f"full: ligand fraction NO,Dyson = {no:.3f},{dy:.3f}; Ueff = {Ueff(D0):.3f} eV")
print(f"E(3B1g)-E(1A1g) = {solve(H,'3B1g')[0][0]-ES:.3f} eV")
print(f"E(3A1g)-E(1A1g) = {eL-ES:.3f} eV = {(eL-ES)/Ha:.4f} hartree")
print(f"delta_c = {dc:.3f} eV = {dc/Ha:.4f} hartree; lower bound {np.sqrt(eL**2/4+2*T*T)-np.sqrt(eL**2/4+T*T):.3f} eV")
print(f"3B1g/1A1g crossing at Delta = {Dc:.3f} eV = {Dc/Ha:.4f} hartree")
print(f"3-state thresholds DS: NO {thNO:.3f}, RHF {thHF:.3f}, Dyson {thDy:.3f} eV")
print(f"3-state thresholds Delta: NO {thNO+U-E3F:.3f}, Dyson {thDy+U-E3F:.3f} eV")
print(f"full thresholds Delta: NO {DNO:.3f} (Ueff {Ueff(DNO):.3f}), Dyson {DDy:.3f} eV")
print(f"one bond scaled by 1.2: <C4> = {pb@C4@pb:.4f}")
print("verified")
```

Running it gives:

```
A,B,C = 6.0,0.15,0.6 eV; pds,pdp,pps,ppp = 1.5,-0.7,0.6,-0.15 eV
T(b1g,a1g,b2g,eg) = 2.5981,1.5000,1.4000,0.9899 eV; Tpp = 0.75 eV
A-8B = 4.80 eV; A-3B+2C = 6.75 eV; U = 8.40 eV
ep-ed=-4 eV: d-like b1g,a1g,b2g,eg = 1.439,0.434,0.382,0.232 eV
   epsL = 3.25 eV, sigma* at 1.439 eV, ligand weight 0.235
ep-ed=+4 eV: d-like b1g,a1g,b2g,eg = -1.145,-0.586,-0.520,-0.232 eV
   epsL = -4.75 eV, sigma* at 5.895 eV, ligand weight 0.837
Delta/eV ground E(1A1g) E(3B1g)/eV | 1A1g: w(d8) w(d9L) w(d10L2) NO_L Dyson_L
+8 3B1g 5.456 3.806 | 0.801 0.192 0.006 0.122 0.126
+6 3B1g 4.928 3.558 | 0.682 0.304 0.014 0.183 0.195
+4 3B1g 4.087 3.178 | 0.516 0.451 0.033 0.268 0.296
+2 3B1g 2.844 2.573 | 0.343 0.589 0.068 0.366 0.416
+0 1A1g 1.195 1.619 | 0.207 0.666 0.127 0.462 0.526
-2 1A1g -0.825 0.224 | 0.118 0.665 0.217 0.555 0.611
-4 1A1g -3.204 -1.651 | 0.064 0.591 0.345 0.648 0.682
-6 1A1g -5.955 -4.071 | 0.032 0.468 0.500 0.740 0.753
-8 1A1g -9.059 -7.056 | 0.016 0.338 0.646 0.819 0.822
Example: Delta = -2.0 eV, epsL = 2.80 eV, DS = -5.60 eV, 2epsL = 5.60 eV
3-state: E = -0.7844 eV; a,b,c = 0.3276,0.8189,0.4713
3-state weights = 0.107,0.671,0.222
E1 = -1.5513 eV; alpha,gamma,t = 0.5658,0.8139,0.5971
3-state ligand fraction NO,Dyson,RHF = 0.562,0.620,0.574
full: ground 1A1g, E = -0.8249 eV; weights = 0.118,0.665,0.217
full: Eav_odd = 2.8011 eV, Eav_even = 6.3632 eV
full: ligand fraction NO,Dyson = 0.555,0.611; Ueff = 8.035 eV
E(3B1g)-E(1A1g) = 1.049 eV
E(3A1g)-E(1A1g) = 3.625 eV = 0.1332 hartree
delta_c = 2.074 eV = 0.0762 hartree; lower bound 0.981 eV
3B1g/1A1g crossing at Delta = 1.224 eV = 0.0450 hartree
3-state thresholds DS: NO -4.200, RHF -4.200, Dyson -2.668 eV
3-state thresholds Delta: NO -0.600, Dyson 0.932 eV
full thresholds Delta: NO -0.807 (Ueff 7.987), Dyson 0.510 eV
one bond scaled by 1.2: <C4> = 0.9849
verified
```
